Avalanches and hysteresis in a bistable resistor network with local heating

**Two bonds in series**

Two resistors are connected in series to an ideal voltage source. Each has two states, insulating with R = 100 kΩ and metallic with R/r = 10 kΩ, so r = 10. Each loses heat to a substrate at the rate Kθ, where θ is its temperature rise above the substrate and K = 1 µW/K. A power of P microwatts therefore gives a steady rise of P kelvin. Bond 1 becomes metallic when its rise reaches 8 K, bond 2 at 12 K. Each returns to the insulating state when its rise has fallen to η = 0.08 times its switching-on value, which is 0.64 K and 0.96 K.

Raise the voltage V so slowly that temperatures stay steady. While both bonds insulate, each carries V/2. Bond 1 reaches threshold when

(V/2)²/R = 8 µW, so V/2 = √(8×10⁻⁶ × 10⁵) V = 0.894 V and V = 1.789 V.

Now hold V fixed. Once bond 1 is metallic the total resistance is 110 kΩ, and bond 2 receives V × 100/110 = 1.626 V. Its power is 26.4 µW, so its temperature heads for 26.4 K and must cross 12 K. With heat capacity C = 1 pJ/K the thermal time is τ = C/K = 1 µs. Starting from 8 K, the crossing takes

t = τ ln[(26.4 − 8)/(26.4 − 12)] = 0.24 µs.

Meanwhile bond 1 has only V/11 across it. Its power is 2.6 µW, and its rise falls towards 2.6 K. That is above 0.64 K, so it stays metallic. When both are metallic the current is V/(20 kΩ) = 89 µA, compared with 8.9 µA before. One trigger has caused two switch events: an avalanche of size 2. Had bond 2 needed 40 K, its steady 26.4 K would have been too low and the size would have been 1.

On lowering the voltage, bond 2 switches off first, because its switching-off rise is higher:

(V/2)²/(R/r) = 0.96 µW, so V = 0.196 V.

Bond 1 is then left with V/11 and 0.03 µW, and it switches off too. Between 0.196 V and 1.789 V the current depends on history.

At every stage both bonds carry the same current. That would also be true if bond 2 had been switched wrongly. Current conservation tests the electrical solution for a given set of states, and says nothing about whether the states are right.

**The general network**

Take a square lattice with L bonds between the electrodes and L columns, with transverse bonds between neighbouring columns at the inner rows. An insulating bond has conductance g = 1/R and a metallic one rg. Each bond obeys

C dθ/dt = P − Kθ, P = (conductance) × v²,

where v is its own voltage drop. The switching-on rises θ_on are random, fixed, and uniform between Θ(1−σ) and Θ(1+σ), with Θ = 10 K; θ_off = ηθ_on. Heat flow between bonds, electrical capacitance, noise and a load resistor are left out. The size of an avalanche is the number of switch events at fixed V, counting repeats.

At each inner node the currents sum to zero. For a bond b joining inner nodes i and j, let d be the vector with +1 at i and −1 at j; entries for electrodes are dropped, since their potentials are fixed. Let g_c and v_c be the conductance and drop of bond c. Kirchhoff's law reads

Σ_c d_c g_c v_c = 0.

Let A = Σ_c g_c d_c d_cᵀ, and Z = A⁻¹. Change the conductance of bond b by Δg and mark new values by a prime. Subtracting the old law from the new gives

A(φ' − φ) + Δg v_b' d = 0, so φ' = φ − Δg v_b' Zd.

Taking the drop across b on both sides, with h = dᵀZd,

v_b' = v_b − Δg h v_b', so v_b' = v_b/(1 + Δg h).

The inverse is updated by

Z' = Z − f zzᵀ, z = Zd, f = Δg/(1 + Δg h).

To confirm this, use Az = d and dᵀz = h:

(A + Δg ddᵀ)(Z − f zzᵀ) = 1 + [Δg − f(1 + Δg h)] dzᵀ = 1.

Each switch thus costs one rank-one update instead of a new matrix inversion. Rounding errors could build up over many updates, which makes conservation a useful check here. Over all final states of the lattice-size study below, the currents through successive cuts differed by at most 2.1×10⁻¹⁴ of their mean, and the potentials agreed with a fresh solution to 3.0×10⁻¹⁵ of the applied voltage.

Between switches P is constant, and the heat equation integrates to

θ(t) = P/K + (θ₀ − P/K) e^(−t/τ).

Setting θ(t) = θ_goal, which is θ_on for an insulating bond and θ_off for a metallic one, gives

t = τ ln[(P/K − θ₀)/(P/K − θ_goal)].

A crossing occurs only if P/K lies beyond θ_goal. The method is then:

1. With steady temperatures, find the smallest V at which some insulating bond has P = Kθ_on. Switch that bond.
2. Update φ and Z, and compute all powers.
3. If no bond has P/K beyond its goal, the avalanche is over. Let the temperatures become steady and return to 1.
4. Otherwise find the earliest crossing, advance all temperatures to that time, switch that bond and return to 2.

On the way down, step 1 seeks the largest V at which a metallic bond has P = Kθ_off. No time step enters.

**Why an avalanche ends**

A bond that becomes metallic may cool, switch off, heat up and switch on again. The condition ηr < 1 rules out an endless repetition.

Let W = Σ_c g_c v_c² be the total power. The difference v' − v comes from potentials that vanish at the electrodes, while the currents g_c v_c balance at inner nodes. Hence Σ g_c v_c(v_c' − v_c) = 0, and W = Σ g_c v_c v_c'. The same argument for the new state gives W' = Σ g_c' v_c' v_c. Only bond b has changed, so

W' − W = Δg v_b v_b'.

Next, the ratio v_b'/v_b is bounded. The quantity h is the resistance between the ends of b with the electrodes grounded, so 1/h = g_b + G, where G ≥ 0 belongs to the rest of the network. Then

v_b'/v_b = 1/(1 + Δg h) = (g_b + G)/(g_b' + G).

This lies between 1/r and 1 for switching on, and between 1 and r for switching off.

A bond switching on has g v_b² ≥ Kθ_on, so W rises by at least (r−1)Kθ_on/r. A bond switching off has rg v_b² ≤ Kθ_off, so W falls by at most (r−1)g·r v_b² ≤ (r−1)Kθ_off. Assign to each bond a barrier between these two amounts,

c_b = (r−1)K √(θ_on θ_off/r) = (r−1)Kθ_on √(η/r),

and define F = W − Σ c_b, the sum running over metallic bonds. Then

switching on: ΔF/c_b ≥ 1/√(ηr) − 1,
switching off: ΔF/c_b ≥ 1 − √(ηr).

With q = √(ηr) < 1 the first bound is (1−q)/q, which exceeds 1−q. So F rises at every event. At fixed V it depends only on which bonds are metallic, so no configuration can recur. There are finitely many configurations, and the avalanche ends. For ηr = 0.80 the guaranteed rise is 0.1056 c_b; the smallest found in the simulated event-driven sweeps was 0.1438 c_b.

For a particular network the condition is not necessary: a single bond connected directly to the source gains power by a factor r when it switches on, so it stays on for any η < 1. As a guarantee for every network, however, the limit ηr = 1 cannot be raised. In a very long chain where only one bond can switch, the current hardly changes, so switching on divides that bond's power by nearly r. If its insulating steady rise is just above θ_on, its metallic one is close to θ_on/r. For ηr > 1 this lies below θ_off, and the bond oscillates. For a numerical example, take ten bonds in series of which one can switch, set η = 0.50, and choose V so that its insulating steady rise is 1.5 θ_on. In the metallic state its drop is V/91, since the other nine bonds count as 90 metallic ones. Its steady rise becomes 10 × 1.5 × (10/91)² θ_on = 0.181 θ_on, which is below θ_off. It therefore oscillates with period

τ{ln[(1.5 − 0.5)/(1.5 − 1)] + ln[(1 − 0.181)/(0.5 − 0.181)]} = 1.636 µs,

and the event-driven simulation gives the same value. With η = 0.08 the same bond switches once and stays metallic, because 0.181 > 0.08.

**What a finite time step does**

An alternative method advances θ by explicit Euler steps of length Δt and switches together all bonds found past threshold. For one fixed sample, the exact event times form a finite list. If no two competing events coincide and no steady temperature just touches a threshold, a small enough Δt keeps the order of events, and with it the size. The step needed depends on the sample. Avalanches still end when ηr < 1 and Δt ≤ τ, although the bound on v_b'/v_b no longer holds when several bonds switch together. Thomson's principle replaces it: trying the old currents i_c in the new network gives W' ≥ W²/Σ(i_c²/g_c'). The sum equals W − X, where X is (1 − 1/r)P summed over bonds switching on, minus (r − 1)P summed over bonds switching off, with P the old powers. Since W²/(W − X) ≥ W + X, W changes by at least X. With Δt ≤ τ a bond can cross its threshold only if P/K lies beyond it, so each bond contributes at least as much as in the earlier bounds, and F rises again.

The two methods were started from identical states in 20 samples of 8 × 8 with σ = 0.5, which gave 20 avalanches of more than one event:

Δt = 0.5 τ: 100 % wrong sizes, median error of last switch time 3.1 µs
Δt = 0.1 τ: 55 %, 0.34 µs
Δt = 0.02 τ: 20 %, 0.071 µs
Δt = 0.002 τ: 0 %, 0.006 µs

From 0.1 τ downwards the time error is roughly proportional to Δt. No wrong size among 20 still leaves room for a true rate of up to about 14 % (95 % confidence). At every Δt the cut currents agreed to better than 10⁻¹⁴ of their mean, including Δt = 0.5 τ, where every size was wrong. The cause of the wrong sizes was not isolated. The study holds L at 8, so it does not show how the required step changes with L.

**Lattice size: a chain that can be solved**

For a single column of L bonds, suppose k are metallic. The resistance is R(L − k + k/r), and each insulating bond has the drop V/(L − k + k/r). All insulating bonds share the same temperature history, so they switch in order of threshold. With sorted thresholds θ₍₁₎ < θ₍₂₎ < …, the next switch needs

V_k = √(KRθ₍k+1₎) (L − k + k/r).

A metallic bond has 1/r of the insulating power, hence at least Kθ_on/r > Kθ_off, and stays on. An avalanche starts whenever V_k exceeds all earlier values, and continues while later V_k lie below that record. In 20 chains of 40 bonds, the full dynamics reproduced every avalanche size given by this rule, and by its counterpart for switching off.

For large L write x = k/L and a = 1 − 1/r. Then V_k is proportional to √(1 − σ + 2σx) (1 − ax). Setting the derivative of its logarithm to zero,

σ/(1 − σ + 2σx) = a/(1 − ax).

Cross-multiplying gives σ − σax = a(1−σ) + 2aσx, so

x_c = [σ − a(1−σ)]/(3aσ).

The left side of the condition falls with x and the right side rises, so there is at most one maximum within the chain. If 0 < x_c < 1, no higher voltage is needed beyond it, and the rest of the chain switches in one breakdown avalanche of size (1 − x_c)L. If x_c ≤ 0, breakdown takes the whole chain to leading order. If x_c ≥ 1, which requires r ≤ 1.5, the needed voltage rises to the end of the chain and no avalanche takes a finite fraction of it. For σ = 0.8 and a = 0.9, x_c = 0.62/2.16 = 0.287, and the breakdown fraction is 0.713. The record rule, applied to chains of 100,000 bonds with random thresholds, gave 0.7131; the chain averages below were found in the same way.

The earlier avalanches, or precursors, behave differently. Gaps between sorted uniform thresholds are, for large L, locally independent and exponentially distributed with mean 2σΘ/L. One step of k therefore changes ln V_k by (Ae − B)/L, where e is exponential with mean 1 and

A = σ/(1 − σ + 2σx), B = a/(1 − ax).

An exponential jump has no memory, so a new record exceeds the old one by A/L on average. The mean advance per bond is (A − B)/L. The density of records, and so of avalanche starts, is their ratio

q(x) = (A − B)/A = 1 − a(1 − σ + 2σx)/[σ(1 − ax)].

Dividing the polynomials gives q = 3 − (a/σ)(1 − σ + 2σ/a)/(1 − ax), and hence

∫₀^x_c q dx = 3x_c + [(1 − σ + 2σ/a)/σ] ln(1 − ax_c) = 0.861 − 0.739 = 0.122.

The limiting mean precursor size is x_c divided by this integral, 2.35 when unrounded values are used. The simulated means for L = 100, 1000, 10,000 and 100,000 were 2.00, 2.23, 2.33 and 2.34.

The mean square does not converge. Let T be the number of bonds in one avalanche and m = A − B. The step variance is A², and Wald's second identity, to leading order for small m, gives m²⟨T²⟩ ≈ A²⟨T⟩. With ⟨T⟩ = 1/q and m = qA, this is ⟨T²⟩ ≈ 1/q³. Weighted by the density q, the sum of squares per bond contains ∫ dx/q², which diverges at x_c, where q vanishes linearly. The divergence is cut off at the distance w from x_c where the systematic change of ln V, of order w², equals its random part, of order √(w/L). So w scales as L^(−1/3) and the mean square as L^(1/3), a factor 2.15 per decade. The measured values 8.8, 20.4, 43.9 and 98.8 grow by 2.3, 2.2 and 2.3 per decade.

**Lattice size in two dimensions**

For the square lattice, σ = 0.5 is held fixed and the event-driven method is used. The voltage is raised until metallic bonds join the two electrodes. The avalanche that completes such a path is called the breakdown, and any earlier ones are precursors. One 10 × 10 sample shows the sequence. Before any switch each column has 10R, and ten columns in parallel make 100 kΩ. At the threshold of 7.108 V the current is therefore 71.08 µA. One avalanche of 74 events leaves 70 of 181 bonds metallic, so 72 switched on and 2 of the events were switches off. The current rises to 519 µA. On the way down, the spanning metallic path is lost at 0.943 V, where the current drops from 17.9 to 9.43 µA. The latter corresponds again to 100 kΩ. Over 20 samples the path was lost at 0.14 of the threshold voltage on average.

The mean breakdown sizes, with standard errors, are

L = 5: 9.7 ± 0.4, or 0.39 L²
L = 10: 61 ± 3, or 0.61 L²
L = 20: 362 ± 8, or 0.91 L².

Neither the size nor the size divided by L² has converged. Doubling L multiplies the size by about 6, more than the factor 4 of an area law. This cannot continue indefinitely unless repeated switching grows as well, since the number of bonds grows as L². At L = 20 there were 121 switch-off events in 16 samples, about 8 per sample, so repeats are still a small part.

Precursors are too rare at this disorder to settle their limit. There were 29 in 150 samples at L = 5, with mean size 1.14 ± 0.06, and 13 in 60 samples at L = 10, with mean 1.5 ± 0.2. At L = 20 there were none in 16 samples, so their mean is undefined and appears as "nan" in the numerical output. So small a set does not show that precursors are absent at this size.

The threshold voltage, at which breakdown starts, does settle when divided by L: 0.736, 0.716 and 0.709 V. In all 16 samples at L = 20 breakdown began with the first switch. Until then the field is uniform, and the weakest of the L² longitudinal bonds decides. The smallest of N uniform thresholds has mean Θ[1 − σ + 2σ/(N+1)], which for L = 20 gives √(KR × 5.025 K) = 0.709 V. The lower edge of the distribution gives 0.707 V. Convergence of the threshold voltage is thus no evidence that avalanche sizes have converged.

**Comparison with real devices**

In vanadium dioxide, a material used for thermal threshold switches, the resistance changes by orders of magnitude near 340 K, roughly 40 K above room temperature, and the hysteresis is often of the order of 10 K, though its width depends on the sample. The model's r = 10 is therefore low. With a hysteresis of 10 K and the substrate at room temperature, θ_on is about 40 K and θ_off about 30 K, so η is roughly 0.75, far above the model's 0.08. Then ηr is well above 1, and the proof of termination does not apply: oscillation becomes possible, though not certain. Real circuits also contain a series resistance. With 100 kΩ in series, the 10 × 10 sample would reach its threshold at a source voltage of 14.2 V, and the current afterwards could not exceed 14.2 V/100 kΩ = 142 µA, instead of 519 µA. Heat flow between neighbouring regions is present in a film and absent here; its effect on the avalanche sizes was not computed.

Numbers as computed

```
Insulating / metallic resistance: 100 / 10 kohm
Heat loss 1.0 uW/K, thermal time 1.0 us, mean switching rise 10 K
eta = 0.08, eta*r = 0.80, spread: lattice 0.5, chain 0.8
Oscillator with eta = 0.50: period formula 1.6363 us, event-driven 1.6363 us
  Euler period, step 0.01 / 0.001 tau: 1.6490 / 1.6360 us
Chain, 40 bonds, 20 samples: all on and off avalanches match records
Chain limit: x_c = 0.2870, breakdown size/L = 0.7130, mean precursor = 2.3475
  Chain L=100: precursor mean 1.997, mean square 8.8, breakdown/L 0.7251
  Chain L=1000: precursor mean 2.230, mean square 20.4, breakdown/L 0.7168
  Chain L=10000: precursor mean 2.329, mean square 43.9, breakdown/L 0.7120
  Chain L=100000: precursor mean 2.337, mean square 98.8, breakdown/L 0.7131
Time-step study, 8 x 8, 20 samples: 20 avalanches with more than one event
  Step 0.500 tau: wrong size 100.0 %, median last-switch error 3.1018 us, cut error 3.6e-15
  Step 0.100 tau: wrong size 55.0 %, median last-switch error 0.3386 us, cut error 3.2e-15
  Step 0.020 tau: wrong size 20.0 %, median last-switch error 0.0713 us, cut error 3.6e-15
  Step 0.002 tau: wrong size 0.0 %, median last-switch error 0.0060 us, cut error 4.9e-15
Lattice L=5, 150 samples: precursor mean 1.138 +- 0.064 (n=29)
  Breakdown size 9.74 +- 0.41, /L 1.948, /L^2 0.3896
  Threshold voltage per bond length 0.7355 V, switch-off events 5
Sample 10 x 10: 1 avalanches, last size 74, 70 of 181 metallic
  Threshold 7.108 V, current 71.08 -> 518.91 uA
  Path lost at 0.943 V, current 17.910 -> 9.426 uA
Lattice L=10, 60 samples: precursor mean 1.462 +- 0.176 (n=13)
  Breakdown size 61.03 +- 2.74, /L 6.103, /L^2 0.6103
  Threshold voltage per bond length 0.7157 V, switch-off events 48
Lattice L=20, 16 samples: precursor mean nan +- nan (n=0)
  Breakdown size 362.12 +- 7.68, /L 18.106, /L^2 0.9053
  Threshold voltage per bond length 0.7086 V, switch-off events 121
Path-loss / threshold voltage, 10 x 10, 20 samples: 0.140
Largest relative errors: cut current 2.1e-14, power balance 3.8e-15
Largest potential error against fresh solve, per applied volt: 3.0e-15
Smallest rise of F per event / barrier: 0.1438, guaranteed 0.1056
```
